# Resistance levels and read margins of two series tunnel junctions: a numerical check

```python
"""
Result under test: two tunnel junctions in series, with equal resistance-area
product RA and equal magnetoresistance m = (R_AP - R_P)/R_P, and areas A and 2A,
have four resistance levels (r/2)*(3 + n*m), n = 0, 1, 2, 3, with r = RA/A.
P = parallel, AP = antiparallel magnetizations.
"Outer" gaps: first and last gap between levels; "middle": the one between.
Units: ohm, um^2 for areas, nm for diameters, V, A, K unless a name says otherwise.
"""
import numpy as np
from scipy.constants import e, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm


def chain_resistance(resistors):
    """Solve Kirchhoff's node equations for 1 A driven through a chain."""
    n = len(resistors)
    G = np.zeros((n + 1, n + 1))
    for j, R in enumerate(resistors):
        G[j, j] += 1 / R
        G[j + 1, j + 1] += 1 / R
        G[j, j + 1] -= 1 / R
        G[j + 1, j] -= 1 / R
    drive = np.zeros(n)
    drive[0] = 1.0
    return np.linalg.solve(G[:n, :n], drive)[0]


def network_levels(RA, area_small, area_large, m_small, m_large, access=None):
    """Levels in the order: both P, large AP, small AP, both AP."""
    levels = []
    for small_ap, large_ap in ((0, 0), (0, 1), (1, 0), (1, 1)):
        parts = [RA * (1 + m_small * small_ap) / area_small,
                 RA * (1 + m_large * large_ap) / area_large]
        if access is not None:
            parts.append(access)
        levels.append(chain_resistance(parts))
    return np.array(levels)


def disc_area_by_cells(diameter, cell=0.25):
    """Area in nm^2 from counting square cells whose centre is in the disc."""
    half = int(np.ceil(diameter / (2 * cell))) + 1
    x = (np.arange(-half, half) + 0.5) * cell
    X, Y = np.meshgrid(x, x)
    return np.count_nonzero(X**2 + Y**2 < diameter**2 / 4) * cell**2


def biased_change(R_p, m, current, V_half):
    """R_AP - R_P at fixed current when m falls as 1/(1 + (V/V_half)^2)."""
    def mismatch(V):
        return V - current * R_p * (1 + m / (1 + (V / V_half)**2))
    V = brentq(mismatch, 0, 1.01 * current * R_p * (1 + m), xtol=1e-15, rtol=1e-14)
    return V / current - R_p


def current_noise(R, V, T):
    """Noise density in A^2/Hz of a tunnel junction."""
    return 2 * e * V / R / np.tanh(e * V / (2 * k_B * T))


# Inputs of the example (rough typical values)
RA, m = 10.0, 1.2
d_small = 50.0
d_large = np.sqrt(2) * d_small
I_read, T, bandwidth = 10e-6, 300.0, 100e6
V_half, V_fixed = 0.5, 0.1
m_hot, edge_loss, access = 1.05, 2.0, 2000.0
spread, barrier_nm = 0.05, 1.0
breakdown_field, switching_density = 10.0, 3.0   # MV/cm, MA/cm^2

A_small = np.pi * d_small**2 / 4 * 1e-6
A_large = np.pi * d_large**2 / 4 * 1e-6
r = RA / A_small

# Areas of the discs, and the four levels
cells_small, cells_large = disc_area_by_cells(d_small), disc_area_by_cells(d_large)
assert abs(cells_small * 1e-6 / A_small - 1) < 5e-3   # finite cell size
assert abs(cells_large / cells_small - 2) < 1e-2      # finite cell size
levels = network_levels(RA, A_small, A_large, m, m)
gaps = np.diff(levels)
for m_try in (0.1, 0.7, m, 3.0):
    found = network_levels(RA, A_small, A_large, m_try, m_try)
    assert np.allclose(found, r / 2 * (3 + np.arange(4) * m_try), rtol=1e-10)

# Which area ratios give equal spacing?
equal_ratios = []
for ratio in np.arange(20, 501) / 100:
    g = np.diff(np.sort(network_levels(RA, A_small, ratio * A_small, m, m)))
    if np.ptp(g) < 1e-6 * np.mean(g):
        equal_ratios.append(float(ratio))
assert np.allclose(equal_ratios, [0.5, 2.0])   # the same pair, labels swapped
same_area = network_levels(RA, A_small, A_small, m, m)
assert len(np.unique(np.round(same_area, 4))) == 3

# Unequal magnetoresistance: the ratio of resistance changes decides
for ratio, m_s, m_l in ((1.6, 1.25, 1.0), (2.0, 1.3, 1.1), (3.0, 0.8, 1.5)):
    g = np.diff(network_levels(RA, A_small, ratio * A_small, m_s, m_l))
    assert abs(g[1] / g[0] - (ratio * m_s / m_l - 1)) < 1e-8
    assert abs(g[2] / g[0] - 1) < 1e-8

# Access resistance shifts the levels only
with_access = network_levels(RA, A_small, A_large, m, m, access)
assert np.allclose(with_access - levels, access, rtol=1e-8)

# Fixed voltage: unequal current gaps
currents = V_fixed / levels
current_gaps = -np.diff(currents)
current_gap_ratio = current_gaps[0] / current_gaps[-1]
assert abs(current_gap_ratio - (3 + 2 * m) * (1 + m) / (3 + m)) < 1e-8

# Bias dependence of the magnetoresistance
def biased_gap_ratio(current):
    change_small = biased_change(r, m, current, V_half)
    change_large = biased_change(r / 2, m, current, V_half)
    return (change_small - change_large) / change_large

for fraction in (0.05, 0.1):
    v_try = fraction * I_read * r * (1 + m) / V_half
    slope = (1 - biased_gap_ratio(fraction * I_read)) / v_try**2
    assert abs(slope - 1.5) < 0.01            # next order in v^2 remains
v = I_read * r * (1 + m) / V_half
bias_ratio = biased_gap_ratio(I_read)
bias_outer = biased_change(r / 2, m, I_read, V_half)
bias_middle = biased_change(r, m, I_read, V_half) - bias_outer

# Equal edge loss on both diameters
lossy_ratio = ((d_large - edge_loss) / (d_small - edge_loss))**2
lossy_small = np.pi * (d_small - edge_loss)**2 / 4 * 1e-6
lossy_gaps = np.diff(network_levels(RA, lossy_small, lossy_ratio * lossy_small, m, m))
assert abs(lossy_gaps[1] / lossy_gaps[0] - (lossy_ratio - 1)) < 1e-8

# Lower magnetoresistance when hot
hot_gaps = np.diff(network_levels(RA, A_small, A_large, m_hot, m_hot))
assert np.ptp(hot_gaps) < 1e-6 * hot_gaps[0]

# Electrical noise in the state with both junctions AP
R_top = np.array([r * (1 + m), r * (1 + m) / 2])
V_top = I_read * R_top
for R, V in zip(R_top, V_top):
    u = e * V / (k_B * T)
    events = quad(lambda x: expit(u - x) * expit(x) + expit(-x) * expit(x - u),
                  -40, 40 + u, epsabs=1e-11, limit=200)[0]
    assert abs(2 / R * k_B * T * events / current_noise(R, V, T) - 1) < 1e-7
noise_rms = np.sqrt(bandwidth * sum(R**2 * current_noise(R, V, T)
                                    for R, V in zip(R_top, V_top)))
voltage_gap = I_read * gaps[0]

# Fabrication spread, top level against a fixed threshold half a gap below
sigma_top = spread * r * (1 + m) * np.sqrt(5) / 2
margin = m / (2 * np.sqrt(5) * spread * (1 + m))
misread = norm.sf(margin)
rng = np.random.default_rng(7)
sample = (R_top * (1 + spread * rng.standard_normal((400000, 2)))).sum(axis=1)
threshold = (levels[2] + levels[3]) / 2
assert abs(sample.std() / sigma_top - 1) < 0.01       # sampling error
assert abs((levels[3] - threshold) / sample.std() / margin - 1) < 0.01
assert abs(np.mean(sample < threshold) - misread) < 8e-4   # sampling error
spread_for_six = m / (2 * np.sqrt(5) * 6 * (1 + m))

# Electrical stress on the small junction
field = V_top[0] / barrier_nm * 10            # V/nm to MV/cm
density = I_read / A_small * 1e8 * 1e-6       # A/um^2 to MA/cm^2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("RA product", RA, "ohm um^2")
show("magnetoresistance m", m)
show("small diameter", d_small, "nm")
show("large diameter", d_large, "nm")
show("small area", A_small, "um^2")
show("large area", A_large, "um^2")
show("small junction, P", r, "ohm")
show("small junction, AP", R_top[0], "ohm")
show("large junction, P", r / 2, "ohm")
show("large junction, AP", R_top[1], "ohm")
for name, R in zip(("both P", "large AP", "small AP", "both AP"), levels):
    print(f"level {name}: {R:.0f} ohm, read voltage {I_read * R * 1e3:.1f} mV")
print("gaps:", ", ".join(f"{g:.0f}" for g in gaps), "ohm")
show("read current", I_read * 1e6, "uA")
show("voltage gap", voltage_gap * 1e3, "mV")
print("ratios in scan 0.20 to 5.00 with equal gaps:", equal_ratios)
show("fixed read voltage", V_fixed, "V")
print("currents at fixed voltage:", ", ".join(f"{i*1e6:.2f}" for i in currents), "uA")
show("first/last current gap", current_gap_ratio)
show("half-value voltage V_h", V_half, "V")
show("small AP voltage at read current (constant m)", V_top[0], "V")
show("v squared", v**2)
show("middle/outer gap with bias, solved", bias_ratio)
show("middle/outer gap with bias, 1-1.5v^2", 1 - 1.5 * v**2)
print(f"outer and middle gap with bias: {bias_outer:.0f}, {bias_middle:.0f} ohm")
show("m when hot (assumed)", m_hot)
show("gap when hot", hot_gaps[0], "ohm")
show("edge loss on each diameter", edge_loss, "nm")
show("area ratio after edge loss", lossy_ratio)
show("middle/outer gap after edge loss", lossy_gaps[1] / lossy_gaps[0])
show("access resistance", access, "ohm")
show("top/bottom level without access", levels[3] / levels[0])
show("top/bottom level with access", with_access[3] / with_access[0])
show("temperature", T, "K")
show("bandwidth", bandwidth / 1e6, "MHz")
show("rms electrical noise, both AP", noise_rms * 1e3, "mV", 3)
show("half voltage gap / rms noise", voltage_gap / 2 / noise_rms, "", 3)
show("resistance spread per junction", spread * 100, "%")
show("standard deviation of top level", sigma_top, "ohm", 3)
show("half gap / standard deviation", margin, "", 3)
show("top level misread fraction", misread * 100, "%", 2)
show("spread allowed for six deviations", spread_for_six * 100, "%", 3)
show("barrier thickness", barrier_nm, "nm")
show("barrier field, small AP", field, "MV/cm", 3)
show("rough breakdown field", breakdown_field, "MV/cm")
show("field / breakdown field", field / breakdown_field, "", 2)
show("current density, small junction", density, "MA/cm^2", 3)
show("rough switching density", switching_density, "MA/cm^2")
show("density / switching density", density / switching_density, "", 2)
print("done: every assertion held")
```

Output:

```
RA product: 10 ohm um^2
magnetoresistance m: 1.2
small diameter: 50 nm
large diameter: 70.71 nm
small area: 0.001963 um^2
large area: 0.003927 um^2
small junction, P: 5093 ohm
small junction, AP: 1.12e+04 ohm
large junction, P: 2546 ohm
large junction, AP: 5602 ohm
level both P: 7639 ohm, read voltage 76.4 mV
level large AP: 10695 ohm, read voltage 107.0 mV
level small AP: 13751 ohm, read voltage 137.5 mV
level both AP: 16807 ohm, read voltage 168.1 mV
gaps: 3056, 3056, 3056 ohm
read current: 10 uA
voltage gap: 30.56 mV
ratios in scan 0.20 to 5.00 with equal gaps: [0.5, 2.0]
fixed read voltage: 0.1 V
currents at fixed voltage: 13.09, 9.35, 7.27, 5.95 uA
first/last current gap: 2.829
half-value voltage V_h: 0.5 V
small AP voltage at read current (constant m): 0.112 V
v squared: 0.05022
middle/outer gap with bias, solved: 0.9325
middle/outer gap with bias, 1-1.5v^2: 0.9247
outer and middle gap with bias: 3018, 2815 ohm
m when hot (assumed): 1.05
gap when hot: 2674 ohm
edge loss on each diameter: 2 nm
area ratio after edge loss: 2.049
middle/outer gap after edge loss: 1.049
access resistance: 2000 ohm
top/bottom level without access: 2.2
top/bottom level with access: 1.951
temperature: 300 K
bandwidth: 100 MHz
rms electrical noise, both AP: 0.232 mV
half voltage gap / rms noise: 65.8
resistance spread per junction: 5 %
standard deviation of top level: 626 ohm
half gap / standard deviation: 2.44
top level misread fraction: 0.74 %
spread allowed for six deviations: 2.03 %
barrier thickness: 1 nm
barrier field, small AP: 1.12 MV/cm
rough breakdown field: 10 MV/cm
field / breakdown field: 0.11
current density, small junction: 0.509 MA/cm^2
rough switching density: 3 MA/cm^2
density / switching density: 0.17
done: every assertion held
```
